**Coherent diffraction from Poisson layer growth**

The program examines the law I(t)/I(0) = exp[-2Ft(1-cos p)], where F is the flux in monolayers per second, t the time and p the phase shift per layer. It integrates the layer equations and asserts agreement with the law for flat and initially rough surfaces, and for a penetrating beam. Lattice simulations assert that walks within a level form islands yet leave the coherent amplitude unchanged within statistical error, while descent on impact restores an oscillation. Further assertions cover the diffuse term of a finite area, the limit of one-layer-at-a-time filling, and the formulas for disorder, step edges and unequal terraces. For the cold-silicon example, the output gives an antiphase 1/e time of 5 s and a relative intensity of 0.0183 after one monolayer. It also shows that modest disorder, unequal terraces or descent on impact can change this small intensity by about a factor of two. In the mean-field descent model with an assumed hopping barrier of 0.70 eV, the decay persists at 200 K, but a strong oscillation appears at 300 K. The 200 K result depends on this rough barrier: a value lower by 0.15 eV would already let enough atoms descend to change it strongly.

## Check in Python

```python
"""
Result under test: if atoms arrive at random and never change level, the
coherent specular intensity obeys I(t)/I(0) = exp[-2 F t (1 - cos p)].
F: flux in monolayers (ML) per second; t: time; p: phase per layer.
P[n]: fraction of surface columns of height n; A = sum P[n] exp(i p n).
The worked example is cold deposition on Si(001), seen by low-energy
electron diffraction. Process and instrument inputs are rough values.
"""
import random
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp

LEVELS = np.arange(30)
FLAT = np.zeros(30)
FLAT[0] = 1.0


def grow_layers(coverage, descent=0.0, start=FLAT):
    """Integrate the layer balance; descent is transfer rate over flux."""
    def rate(_, P):
        change = -P.copy()
        change[1:] += P[:-1]
        transfer = descent * P[2:] * P[:-2]
        change[2:] -= transfer
        change[:-2] -= transfer
        change[1:-1] += 2 * transfer
        return change
    if coverage == 0:
        return start.copy()
    result = solve_ivp(rate, (0, coverage), start, method="LSODA",
                       rtol=1e-9, atol=1e-12)
    assert result.success
    return result.y[:, -1]


def amplitude(P, p):
    return np.sum(P * np.exp(1j * p * LEVELS))


def law(coverage, p):
    return np.exp(-2 * coverage * (1 - np.cos(p)))


# Layer equations against the closed law, for flat and rough starts.
rough = FLAT.copy()
rough[:2] = 0.7, 0.3
for start in (FLAT, rough):
    for coverage in (0.3, 1.0, 2.0):
        P = grow_layers(coverage, start=start)
        for p in (0.4, 1.7, np.pi, 2 * np.pi):
            ratio = amplitude(P, p) / amplitude(start, p)
            assert abs(ratio - np.exp(coverage * (np.exp(1j*p) - 1))) < 1e-6
            assert abs(abs(ratio)**2 - law(coverage, p)) < 1e-6
P_small = grow_layers(1.0)
assert abs(abs(amplitude(P_small, 0.1))**2 - np.exp(-0.1**2)) < 1e-4

# Penetrating beam: add every layer of each column explicitly.
def penetrating_amplitude(P, p, attenuation=0.6):
    total = 0j
    for n, weight in enumerate(P):
        layers = np.arange(-60, n + 1)
        total += weight * np.sum(attenuation**(n-layers)
                                 * np.exp(1j*p*layers))
    return total


P_test = grow_layers(0.8)
for p in (1.1, 2.6):
    ratio = abs(penetrating_amplitude(P_test, p)
                / penetrating_amplitude(FLAT, p))**2
    assert abs(ratio - law(0.8, p)) < 1e-6

# Finite areas: random arrivals on many independent small surfaces.
rng = np.random.default_rng(12)
runs, small_N, small_coverage, small_p = 20000, 40, 0.5, 2.0
arrivals = rng.poisson(small_N * small_coverage, runs)
run_index = np.repeat(np.arange(runs), arrivals)
sites = rng.integers(0, small_N, len(run_index))
heights = np.bincount(run_index * small_N + sites,
                      minlength=runs * small_N).reshape(runs, small_N)
sampled = np.mean(abs(np.exp(1j * small_p * heights).mean(axis=1))**2)
G = law(small_coverage, small_p)
finite_area = G + (1 - G) / small_N
assert abs(sampled - finite_area) < 0.004

# Fast descent must approach perfect filling of one layer at a time.
for theta in (0.25, 0.5):
    P_fast = grow_layers(theta, descent=1e4)
    for p in (2.0, np.pi):
        filling = 1 - 2 * theta * (1 - theta) * (1 - np.cos(p))
        assert abs(abs(amplitude(P_fast, p))**2 - filling) < 2e-3
tiny = 1e-4
P_tiny_poisson = grow_layers(tiny)
P_tiny_fast = grow_layers(tiny, descent=1e4)
slopes = [(abs(amplitude(P, 2.0))**2 - 1) / tiny
          for P in (P_tiny_poisson, P_tiny_fast)]
assert abs(slopes[0] - slopes[1]) < 2e-3
assert abs(slopes[0] + 2 * (1 - np.cos(2.0))) < 2e-3

# Lattice simulation: walks within a level and descent on impact.
SIDE = 250
NSITES = SIDE**2
NEIGHBOURS = []
for site in range(NSITES):
    row, col = divmod(site, SIDE)
    NEIGHBOURS.append((row*SIDE + (col+1) % SIDE,
                       row*SIDE + (col-1) % SIDE,
                       ((row+1) % SIDE)*SIDE + col,
                       ((row-1) % SIDE)*SIDE + col))


def simulate(hops, slide, seed):
    """Return heights after 0.5 ML and after 1 ML."""
    draw = random.Random(seed).random
    h = [0] * NSITES
    half = None
    for atom in range(NSITES):
        if atom == NSITES // 2:
            half = np.array(h)
        s = int(draw() * NSITES)
        if slide and draw() < slide:
            lower = [j for j in NEIGHBOURS[s] if h[j] < h[s]]
            if lower:
                s = lower[int(draw() * len(lower))]
        for _ in range(hops):
            level = h[s]
            a, b, c, d = NEIGHBOURS[s]
            higher = ((h[a] > level) + (h[b] > level)
                      + (h[c] > level) + (h[d] > level))
            if higher >= 2:
                break
            j = NEIGHBOURS[s][int(draw() * 4)]
            if h[j] == level:
                s = j
        h[s] += 1
    return half, np.array(h)


def unlike_fraction(h):
    grid = h.reshape(SIDE, SIDE)
    return np.mean(grid != np.roll(grid, 1, axis=1))


def lattice_amplitude(h, p=np.pi):
    return np.exp(1j * p * h).mean()


random_half, random_full = simulate(0, 0.0, 1)
walk_half, walk_full = simulate(20, 0.0, 2)
some_half, some_full = simulate(0, 0.1, 3)
slide_half, slide_full = simulate(0, 1.0, 4)
noise_limit = 5 / np.sqrt(NSITES)
for h, coverage in ((random_half, 0.5), (random_full, 1.0),
                    (walk_half, 0.5), (walk_full, 1.0)):
    for p in (1.5, np.pi):
        expected = np.exp(coverage * (np.exp(1j * p) - 1))
        assert abs(lattice_amplitude(h, p) - expected) < noise_limit
unlike_random = unlike_fraction(random_half)
unlike_walk = unlike_fraction(walk_half)
assert unlike_walk < 0.9 * unlike_random
slide_I_half = abs(lattice_amplitude(slide_half))**2
slide_I_full = abs(lattice_amplitude(slide_full))**2
assert slide_I_full > slide_I_half + 0.05
assert lattice_amplitude(some_full).real < lattice_amplitude(random_full).real

# Silicon example: lengths in nm, energies in eV, times in s.
lattice = const.physical_constants["lattice parameter of silicon"][0] * 1e9
spacing = lattice / 4
column_width = lattice / np.sqrt(2)
angle = np.radians(7.0)
flux, temperature, room = 0.05, 200.0, 300.0
barrier, attempt = 0.7, 1e13
transfer_width = 100.0


def phase_from_energy(energy):
    k = np.sqrt(2 * const.m_e * energy * const.e) / const.hbar * 1e-9
    incoming = k * np.array([np.sin(angle), -np.cos(angle)])
    outgoing = k * np.array([np.sin(angle), np.cos(angle)])
    return np.dot(outgoing - incoming, [0.0, spacing])


def energy_for_order(order):
    k = np.pi * order / (spacing * 1e-9 * np.cos(angle))
    return (const.hbar * k)**2 / (2 * const.m_e * const.e)


orders = (1.5, 1.75, 2.0)
energies = [energy_for_order(order) for order in orders]
for order, energy in zip(orders, energies):
    assert abs(phase_from_energy(energy) - 2 * np.pi * order) < 1e-9
p_anti, p_quarter, p_in = [phase_from_energy(E) for E in energies]
decay_anti = 1 / (2 * flux * (1 - np.cos(p_anti)))
decay_quarter = 1 / (2 * flux * (1 - np.cos(p_quarter)))
for p, decay in ((p_anti, decay_anti), (p_quarter, decay_quarter)):
    P = grow_layers(flux * decay)
    assert abs(abs(amplitude(P, p))**2 - np.exp(-1)) < 1e-6

# Effects neglected by the law, at antiphase and 1 ML.
P_one = grow_layers(1.0)
A_one = amplitude(P_one, p_anti)
I_one = abs(A_one)**2
descent_ratios = [attempt * np.exp(-barrier * const.e / (const.k * T)) / flux
                  for T in (temperature, room)]
cold_I = abs(amplitude(grow_layers(1.0, descent_ratios[0]), p_anti))**2
room_half_I = abs(amplitude(grow_layers(0.5, descent_ratios[1]), p_anti))**2
room_I = abs(amplitude(grow_layers(1.0, descent_ratios[1]), p_anti))**2
assert room_I > room_half_I + 0.1

displacement = 0.01
q = p_anti / spacing
damping = np.exp(-(q * displacement)**2 / 2)
disorder_A = P_one[0] + damping * (A_one - P_one[0])
edge_loss = 0.2
same_height = np.sum(P_one**2 * np.exp(1j * p_anti * LEVELS))
edge_A = A_one - edge_loss * (A_one - same_height)
sample_size = 400000
sample_h = np.bincount(rng.integers(0, sample_size, sample_size),
                       minlength=sample_size)
wave = np.exp(1j * p_anti * sample_h)
shift = q * displacement * rng.normal(size=sample_size) * (sample_h > 0)
assert abs(np.mean(wave * np.exp(1j * shift)) - disorder_A) < 0.008
edge_sites = sample_h != np.roll(sample_h, 1)
assert abs(np.mean(wave * (1 - edge_loss * edge_sites)) - edge_A) < 0.008

mismatch = 0.05
terrace_A = np.exp(np.exp(1j*p_anti) - 1) \
    + mismatch * np.exp(-np.exp(1j*p_anti) - 1)
terrace_sum = np.sum(P_one * np.exp(1j * p_anti * LEVELS)
                     * (1 + mismatch * (-1.0)**LEVELS))
assert abs(terrace_A - terrace_sum) < 1e-6
terrace_I = abs(terrace_A / (1 + mismatch))**2

energy_spread = 0.3
nodes, weights = np.polynomial.hermite.hermgauss(20)
spread_I = sum(w * law(1.0, phase_from_energy(
    energies[0] + np.sqrt(2) * energy_spread * x))
    for x, w in zip(nodes, weights)) / np.sqrt(np.pi)
columns = transfer_width**2 / column_width**2
crossover = np.log(columns) / 4
assert abs(law(crossover, p_anti) * columns - 1) < 1e-6

fast_energy = 15000.0
momentum_c = np.sqrt((fast_energy * const.e)**2
                     + 2 * fast_energy * const.e * const.m_e * const.c**2)
fast_k = momentum_c / (const.hbar * const.c) * 1e-9
grazing = np.arcsin(np.pi * orders[0] / (fast_k * spacing))
grazing_shadow = spacing / np.tan(grazing)
near_normal_shadow = spacing * np.tan(angle)

print(f"Si layer spacing: {spacing:.4f} nm; column width: {column_width:.4f} nm")
print(f"Incidence from normal: {np.degrees(angle):.1f} degrees")
print(f"Flux: {flux:.3f} ML/s = {flux*spacing*60:.3f} nm/min")
print(f"Growth temperature: {temperature:.0f} K")
for name, energy, p in zip(("Antiphase", "Quarter-phase", "In-phase"),
                           energies, (p_anti, p_quarter, p_in)):
    print(f"{name}: energy {energy:.2f} eV; p/(2 pi) = {p/(2*np.pi):.2f}")
print(f"1/e time at antiphase: {decay_anti:.2f} s")
print(f"1/e time at quarter-phase: {decay_quarter:.2f} s")
print("Time (s), coverage (ML), I/I0 antiphase, quarter-phase, in-phase:")
for time in (0, 5, 10, 20, 40):
    c = flux * time
    print(f"  {time:2d}, {c:.2f}, {law(c,p_anti):.5f}, "
          f"{law(c,p_quarter):.5f}, {law(c,p_in):.5f}")
print("Exposed fractions at 1 ML, heights 0 to 4:",
      " ".join(f"{x:.4f}" for x in P_one[:5]))
print(f"Antiphase amplitude at 1 ML: {A_one.real:.5f}")
print(f"Gaussian approximation misused at antiphase, 1 ML: {np.exp(-np.pi**2):.2e}")
print(f"Small-area test: N={small_N}, coverage={small_coverage} ML, p={small_p} rad")
print(f"  coherent {G:.4f}; with diffuse {finite_area:.4f}; sampled {sampled:.4f}")
print(f"Unlike neighbours at 0.5 ML: random {unlike_random:.3f}, islands {unlike_walk:.3f}")
print(f"Lattice antiphase amplitude, 1 ML: random {lattice_amplitude(random_full).real:.3f}, "
      f"islands {lattice_amplitude(walk_full).real:.3f}")
print(f"  with impact-descent probability 0.1: {lattice_amplitude(some_full).real:.3f}")
print(f"Impact-descent probability 1: I/I0 {slide_I_half:.3f} at 0.5 ML, "
      f"{slide_I_full:.3f} at 1 ML")
print(f"Rough hopping barrier: {barrier:.2f} eV; attempt rate: {attempt:.1e} 1/s")
print(f"Hopping rate / flux: {descent_ratios[0]:.2e} at {temperature:.0f} K, "
      f"{descent_ratios[1]:.1f} at {room:.0f} K")
print(f"Thermal model, {temperature:.0f} K: I/I0 at 1 ML {cold_I:.5f}")
print(f"Thermal model, {room:.0f} K: I/I0 {room_half_I:.4f} at 0.5 ML, {room_I:.4f} at 1 ML")
print("Neglected effects below, if only column tops reflect: antiphase I/I0 at 1 ML")
print(f"  ideal law: {I_one:.5f}")
print(f"  vertical disorder {displacement:.3f} nm rms: {abs(disorder_A)**2:.5f}")
print(f"  deposit wholly disordered: {P_one[0]**2:.5f}")
print(f"  amplitude loss {edge_loss:.2f} at step edges: {abs(edge_A)**2:.5f}")
print(f"  terrace amplitudes 1 +/- {mismatch:.2f}: {terrace_I:.5f}")
print(f"  energy spread {energy_spread:.2f} eV rms: {spread_I:.5f}")
print(f"Coherent width: {transfer_width:.0f} nm; columns in area: {columns:.0f}")
print(f"Diffuse floor 1/N: {1/columns:.2e}; reached near {crossover:.2f} ML")
print(f"One-step shadow near normal incidence: {near_normal_shadow:.4f} nm")
print(f"At {fast_energy/1000:.0f} keV, same p: grazing angle {np.degrees(grazing):.2f} degrees, "
      f"shadow {grazing_shadow:.2f} nm")
print("finished without a failed check")
```

Printed output:

```
Si layer spacing: 0.1358 nm; column width: 0.3840 nm
Incidence from normal: 7.0 degrees
Flux: 0.050 ML/s = 0.407 nm/min
Growth temperature: 200 K
Antiphase: energy 46.59 eV; p/(2 pi) = 1.50
Quarter-phase: energy 63.41 eV; p/(2 pi) = 1.75
In-phase: energy 82.82 eV; p/(2 pi) = 2.00
1/e time at antiphase: 5.00 s
1/e time at quarter-phase: 10.00 s
Time (s), coverage (ML), I/I0 antiphase, quarter-phase, in-phase:
   0, 0.00, 1.00000, 1.00000, 1.00000
   5, 0.25, 0.36788, 0.60653, 1.00000
  10, 0.50, 0.13534, 0.36788, 1.00000
  20, 1.00, 0.01832, 0.13534, 1.00000
  40, 2.00, 0.00034, 0.01832, 1.00000
Exposed fractions at 1 ML, heights 0 to 4: 0.3679 0.3679 0.1839 0.0613 0.0153
Antiphase amplitude at 1 ML: 0.13534
Gaussian approximation misused at antiphase, 1 ML: 5.17e-05
Small-area test: N=40, coverage=0.5 ML, p=2.0 rad
  coherent 0.2426; with diffuse 0.2616; sampled 0.2614
Unlike neighbours at 0.5 ML: random 0.534, islands 0.415
Lattice antiphase amplitude, 1 ML: random 0.132, islands 0.142
  with impact-descent probability 0.1: 0.092
Impact-descent probability 1: I/I0 0.001 at 0.5 ML, 0.200 at 1 ML
Rough hopping barrier: 0.70 eV; attempt rate: 1.0e+13 1/s
Hopping rate / flux: 4.59e-04 at 200 K, 348.0 at 300 K
Thermal model, 200 K: I/I0 at 1 ML 0.01831
Thermal model, 300 K: I/I0 0.0001 at 0.5 ML, 0.6991 at 1 ML
Neglected effects below, if only column tops reflect: antiphase I/I0 at 1 ML
  ideal law: 0.01832
  vertical disorder 0.010 nm rms: 0.03427
  deposit wholly disordered: 0.13534
  amplitude loss 0.20 at step edges: 0.01307
  terrace amplitudes 1 +/- 0.05: 0.03116
  energy spread 0.30 eV rms: 0.01833
Coherent width: 100 nm; columns in area: 67806
Diffuse floor 1/N: 1.47e-05; reached near 2.78 ML
One-step shadow near normal incidence: 0.0167 nm
At 15 keV, same p: grazing angle 3.15 degrees, shadow 2.47 nm
finished without a failed check
```
